# How a small imaginary energy perturbs a uniform chain's surface Green function: test program

```python
"""
Surface Green function g(E + i eta) of a semi-infinite uniform chain.
Result under test: the relative error caused by eta is
    eta/(2 t sin(theta))  inside the band (small eta),
    sqrt(eta/t)           exactly at a band edge (small eta).
Symbols: t hopping magnitude (eV); site energy e0 = band bottom + 2t;
height = E - band bottom (eV); x = (E-e0)/(2t) = cos(theta);
w = t*g (dimensionless); w0 = w at eta -> 0+; a = site spacing.
Finite chains, solved as linear systems, are the independent reference.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded

q, hbar, m0 = const.e, const.hbar, const.m_e
a = 0.5e-9                 # grid spacing, m
m_t, m_l = 0.19, 0.92      # rough silicon valley masses, units of m0


def hopping(mass):
    return hbar**2 / (2 * mass * m0 * a**2) / q


t = hopping(m_t)
sample = 0.075             # energy above the band bottom, eV
eta_ex = 1e-4              # example eta, eV
barrier = 0.65             # rough silicide barrier and site shift, eV


def w_closed(height, eta, hop=t):
    """Retarded root of w + 1/w = 2x + i eta/hop."""
    up = (np.asarray(height) + 1j * eta) / (2 * hop)   # x + 1 + i eta/(2 hop)
    return up - 1 - np.sqrt(up - 2) * np.sqrt(up)


def error(height, eta, hop=t):
    exact = w_closed(height, 0.0, hop)
    return np.abs(w_closed(height, eta, hop) - exact) / np.abs(exact)


def solve_site(diagonal, site):
    """Diagonal element of the inverse of E-H for a finite chain."""
    n = len(diagonal)
    bands = np.full((3, n), t, dtype=complex)
    bands[1] = diagonal
    rhs = np.zeros(n, dtype=complex)
    rhs[site] = 1
    return solve_banded((1, 1), bands, rhs)[site]


def w_chain(height, eta):
    n = int(25 * t / eta)  # long enough to damp the far-end echo
    return t * solve_site(np.full(n, height - 2*t + 1j*eta), 0)


def transmission(height, eta, shift):
    w = w_closed(height, eta)
    x = height / (2 * t) - 1
    return w.imag**2 / abs(x - shift / (2 * t) - w)**2


cos_s = sample / (2 * t) - 1
sin_s = np.sqrt(1 - cos_s**2)
ka = np.arccos(1 - sample / (2 * t))

# Closed form and product identity against finite chains
for height in (0.0, sample, 1.3 * t, 2 * t, 4 * t):
    eta = 1e-3 * t
    w = w_chain(height, eta)
    w0 = np.exp(-1j * np.arccos(height / (2 * t) - 1))
    assert abs(w - w_closed(height, eta)) < 1e-8
    product = abs(w - w0) * abs(w - np.conj(w0))
    assert abs(product / (eta / t * abs(w)) - 1) < 1e-5

# Limit eta -> 0, powers and coefficients from finite chains
etas = t * np.array([1e-3, 5e-4, 2.5e-4])
inside = np.array([w_chain(sample, e) for e in etas])
edge = np.array([w_chain(0.0, e) for e in etas])
w0_s = cos_s - 1j * sin_s
assert abs(2 * inside[2] - inside[1] - w0_s) < 1e-5
root2 = np.sqrt(2)
assert abs((root2 * edge[2] - edge[1]) / (root2 - 1) + 1) < 1e-3
slope_in = np.polyfit(np.log(etas), np.log(abs(inside - w0_s)), 1)[0]
slope_edge = np.polyfit(np.log(etas), np.log(abs(edge + 1)), 1)[0]
assert abs(slope_in - 1) < 0.01 and abs(slope_edge - 0.5) < 0.01
linear = -etas[2] / (2 * t * sin_s)
assert abs((inside[2] / w0_s - 1) / linear - 1) < 3e-3
lead_edge = (1 - 1j) * np.sqrt(etas[2] / (2 * t))
assert abs((edge[2] + 1) / lead_edge - 1) < 0.02

# Group velocity from the eigenvalues of a ring
sites, mode = 200, 10
ring = 2 * t * np.eye(sites)
for j in range(sites):
    ring[j, (j + 1) % sites] = ring[(j + 1) % sites, j] = -t
levels = np.linalg.eigvalsh(ring)[1::2]
hv_over_a = (levels[mode] - levels[mode - 2]) / (4 * np.pi / sites)
h_ring = levels[mode - 1]
w0_ring = np.exp(-1j * np.arccos(h_ring / (2 * t) - 1))
ring_err = abs(w_chain(h_ring, etas[2]) - w0_ring)
assert abs(ring_err / (etas[2] / hv_over_a) - 1) < 3e-3

# Bounds over the whole band, also for large eta
heights = np.linspace(0, 4 * t, 2001)
sines = np.sqrt(1 - (heights[1:-1] / (2 * t) - 1)**2)
for eta in t * np.array([1e-5, 1e-3, 0.1, 1.0, 5.0]):
    errs = error(heights, eta)
    assert np.all(errs < np.sqrt(eta / t))
    assert np.all(errs[1:-1] < eta / (t * sines))

# Crossover near the edge, and linear error in the gap
tiny = 1e-6 * t
for s in (0.0, 0.3, 1.0, 3.0, 10.0):
    scaled = np.sqrt(tiny / t) * abs(np.sqrt(s + 1j) - np.sqrt(s))
    assert abs(error(s * tiny, tiny) / scaled - 1) < 0.01
x_gap = -sample / (2 * t) - 1
gap_linear = 1 / (2 * t * np.sqrt(x_gap**2 - 1))
w_gap0 = x_gap + np.sqrt(x_gap**2 - 1)
gap_chain = abs(w_chain(-sample, etas[2]) / w_gap0 - 1)
assert abs(gap_chain / (gap_linear * etas[2]) - 1) < 3e-3


def mean_error(eta):
    y = np.linspace(0, np.sqrt(sample), 40001)
    return trapezoid(error(y**2, eta) * 2 * y, y) / sample


assert abs(mean_error(tiny) / (tiny * ka / sample) - 1) < 0.01

# Transmission: whole finite system, then its small-eta laws
eta = 1e-3 * t
n_lead = int(25 * t / eta)
for height in (0.0, sample):
    gamma = -2 * t * w_chain(height, eta).imag
    for shift in (0.0, barrier):
        diag = np.full(2 * n_lead + 1, height - 2*t + 1j*eta)
        diag[n_lead] = height - 2 * t - shift
        t_full = gamma**2 * abs(solve_site(diag, n_lead))**2
        assert abs(t_full / transmission(height, eta, shift) - 1) < 1e-6
small = 1e-4 * t
eps = small / (2 * t * sin_s)
loss = 1 - transmission(sample, small, 0.0)
assert abs(loss / (eps * cos_s / sin_s)**2 - 1) < 0.02
assert abs(transmission(0.0, tiny, 0.0) - 0.5) < 2e-3
u = barrier / (2 * t)
slope_T = 2 * sin_s**2 * u * (cos_s - u) / (sin_s**2 + u**2)**2
T0 = transmission(sample, 0.0, barrier)
dT = transmission(sample, small, barrier) - T0
assert abs(dT / (eps * slope_T) - 1) < 0.01
false_T = transmission(0.0, tiny, barrier)
assert abs(false_T / (2 * t * tiny / barrier**2) - 1) < 0.01

# Choice of eta for a wanted relative tolerance
p = 1e-3
eta_in, eta_edge = 2 * t * p * sin_s, p**2 * t
assert abs(error(sample, eta_in) / p - 1) < 0.01
assert abs(error(0.0, eta_edge) / p - 1) < 0.01

# Sizes of neglected effects, from rough silicon parameters
donors, mobility, alpha, eps_r = 1e26, 0.01, 0.5, 11.7
m_dos = (m_l * m_t**2)**(1 / 3)
k_F = (3 * np.pi**2 * donors / 6)**(1 / 3)
E_F = hbar**2 * k_F**2 / (2 * m_dos * m0) / q
m_cond = 3 / (1 / m_l + 2 / m_t)
tau = mobility * m_cond * m0 / q
broad = hbar / (2 * tau) / q
kT = const.k * 300 / q
edge_weight = 1 / np.cosh(E_F / (2 * kT))**2
v_grid = 2 * t * q * a * sin_s / hbar
v_cont = np.sqrt(2 * sample * q / (m_t * m0))
permittivity = eps_r * const.epsilon_0
bending = barrier + E_F
width = np.sqrt(2 * permittivity * bending / (q * donors))
field = 2 * bending / width
lowering = np.sqrt(q * field / (4 * np.pi * permittivity))
turn = width * (1 - np.sqrt(sample / bending))


def kappa(z):
    excess = max(bending * (1 - z / width)**2 - sample, 0.0)
    return np.sqrt(2 * m_t * m0 * q * excess) / hbar


T_wkb = np.exp(-2 * quad(kappa, 0, turn)[0])

print(f"spacing a = {a*1e9:.2f} nm; mass = {m_t:.2f} m0")
print(f"hopping t = {t:.4f} eV; band width 4t = {4*t:.3f} eV")
print(f"sample height above edge = {sample*1e3:.1f} meV")
print(f"sample ka = {ka:.4f} rad; sin(theta) = {sin_s:.4f}")
print(f"sample group velocity = {v_grid:.3e} m/s")
g0 = w0_s / t
print(f"sample g0 = {g0.real:.4f} {g0.imag:+.4f}i 1/eV")
print(f"edge g0 = {w_closed(0.0, 0.0).real/t:.4f} 1/eV")
print(f"finite-chain power inside = {slope_in:.4f}")
print(f"finite-chain power at edge = {slope_edge:.4f}")
print("relative errors: eta | inside, linear law | edge, root law")
for eta in (1e-3, 1e-4, 1e-5, 1e-6):
    print(f"{eta*1e3:.3f} meV | {error(sample, eta):.3e},"
          f" {eta/(2*t*sin_s):.3e} | {error(0.0, eta):.3e},"
          f" {np.sqrt(eta/t):.3e}")
print(f"crossover at eta = {eta_ex*1e3:.2f} meV: height | error, linear")
for height in (1e-5, 1e-4, 1e-3, 1e-2):
    s_h = np.sqrt(1 - (height / (2 * t) - 1)**2)
    print(f"{height*1e3:.2f} meV | {error(height, eta_ex):.3e},"
          f" {eta_ex/(2*t*s_h):.3e}")
print(f"gap error {sample*1e3:.0f} meV below edge ="
      f" {error(-sample, eta_ex):.3e}")
print(f"mean error, edge to sample = {mean_error(eta_ex):.3e}")
print(f"mean error, leading law = {eta_ex*ka/sample:.3e}")
dos_false = -w_closed(0.0, eta_ex).imag / (np.pi * t)
print(f"false edge surface DOS = {dos_false:.3e} 1/eV")
print(f"true sample surface DOS = {sin_s/(np.pi*t):.3e} 1/eV")
print(f"matched 1-T at sample = {1-transmission(sample, eta_ex, 0.):.3e}")
print(f"matched T at edge = {transmission(0., eta_ex, 0.):.4f}")
print(f"raised-site shift u = {barrier:.2f} eV")
print(f"raised-site T at sample, eta=0: {T0:.4f}")
dT_ex = transmission(sample, eta_ex, barrier) - T0
print(f"raised-site change of T at sample = {dT_ex:.3e}")
T_edge = transmission(0.0, eta_ex, barrier)
print(f"raised-site false T at edge = {T_edge:.3e}")
print(f"raised-site edge law = {2*t*eta_ex/barrier**2:.3e}")
print(f"tolerance p = {p:.1e}: eta inside = {eta_in*1e3:.4f} meV")
print(f"tolerance p = {p:.1e}: eta at edge = {eta_edge*1e6:.4f} ueV")
print(f"donor density = {donors*1e-6:.1e} cm^-3")
print(f"zero-temperature Fermi height = {E_F*1e3:.1f} meV")
print(f"kT at 300 K = {kT*1e3:.2f} meV")
print(f"edge / Fermi-level thermal weight, zero-T level = {edge_weight:.3f}")
print(f"assumed mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"scattering time = {tau*1e15:.1f} fs")
print(f"scattering broadening hbar/(2 tau) = {broad*1e3:.1f} meV")
print(f"g change by this broadening, sample: {error(sample, broad):.3f}")
print(f"g change by this broadening, edge: {error(0.0, broad):.3f}")
t_l = hopping(m_l)
print(f"heavy mass {m_l:.2f} m0: t = {t_l:.4f} eV")
print(f"heavy-mass edge error = {error(0.0, eta_ex, t_l):.3e}")
print(f"heavy-mass sample error = {error(sample, eta_ex, t_l):.3e}")
print(f"nonparabolicity {alpha:.1f}/eV times height = {alpha*sample:.4f}")
print(f"grid velocity / continuum velocity = {v_grid/v_cont:.4f}")
print(f"band bending = {bending:.3f} eV; width = {width*1e9:.2f} nm")
print(f"peak depletion field = {field*1e-8:.2f} MV/cm")
print(f"image-force lowering = {lowering:.3f} eV")
print(f"WKB barrier transmission, no lowering = {T_wkb:.3e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
spacing a = 0.50 nm; mass = 0.19 m0
hopping t = 0.8021 eV; band width 4t = 3.208 eV
sample height above edge = 75.0 meV
sample ka = 0.3070 rad; sin(theta) = 0.3022
sample group velocity = 3.683e+05 m/s
sample g0 = -1.1884 -0.3767i 1/eV
edge g0 = -1.2467 1/eV
finite-chain power inside = 0.9995
finite-chain power at edge = 0.4960
relative errors: eta | inside, linear law | edge, root law
1.000 meV | 2.061e-03, 2.063e-03 | 3.487e-02, 3.531e-02
0.100 meV | 2.063e-04, 2.063e-04 | 1.112e-02, 1.117e-02
0.010 meV | 2.063e-05, 2.063e-05 | 3.526e-03, 3.531e-03
0.001 meV | 2.063e-06, 2.063e-06 | 1.116e-03, 1.117e-03
crossover at eta = 0.10 meV: height | error, linear
0.01 meV | 8.863e-03, 1.765e-02
0.10 meV | 5.186e-03, 5.583e-03
1.00 meV | 1.763e-03, 1.766e-03
10.00 meV | 5.590e-04, 5.592e-04
gap error 75 meV below edge = 2.015e-04
mean error, edge to sample = 4.030e-04
mean error, leading law = 4.093e-04
false edge surface DOS = 3.109e-03 1/eV
true sample surface DOS = 1.199e-01 1/eV
matched 1-T at sample = 4.236e-07
matched T at edge = 0.4961
raised-site shift u = 0.65 eV
raised-site T at sample, eta=0: 0.3574
raised-site change of T at sample = -3.175e-04
raised-site false T at edge = 3.595e-04
raised-site edge law = 3.797e-04
tolerance p = 1.0e-03: eta inside = 0.4848 meV
tolerance p = 1.0e-03: eta at edge = 0.8021 ueV
donor density = 1.0e+20 cm^-3
zero-temperature Fermi height = 74.0 meV
kT at 300 K = 25.85 meV
edge / Fermi-level thermal weight, zero-T level = 0.204
assumed mobility = 100 cm2/Vs
scattering time = 14.7 fs
scattering broadening hbar/(2 tau) = 22.4 meV
g change by this broadening, sample: 0.045
g change by this broadening, edge: 0.158
heavy mass 0.92 m0: t = 0.1657 eV
heavy-mass edge error = 2.436e-02
heavy-mass sample error = 4.762e-04
nonparabolicity 0.5/eV times height = 0.0375
grid velocity / continuum velocity = 0.9882
band bending = 0.724 eV; width = 3.06 nm
peak depletion field = 4.73 MV/cm
image-force lowering = 0.241 eV
WKB barrier transmission, no lowering = 1.202e-02
ALL CHECKS PASSED
```
